# Inverse-square electron cooling by Maxwellian wall loss in an afterglow: test program

```python
"""Electron cooling by wall loss in an ideal afterglow.

Result under test:
    T(t) = T0 (1 + b t)^-2,   n(t) = n0 (1 + b t)^-p,
    b = (psi + 1/2) nu0 / 3,  p = 3 / (psi + 1/2),
    nu0 = (s/L) sqrt(T0/M),   psi = ln(M/(2 pi))/2 - ln(s).
T: electron temperature as an energy; n: electron density;
L: volume / wall area; M: ion mass; s: constant ion-loss coefficient;
psi: retarding wall barrier divided by T; nu0: initial loss frequency.
Atomic units are used internally (electron mass = charge = hbar = 1).
Electron-electron collisions are assumed to keep the electrons Maxwellian.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_ANG = physical_constants["Bohr radius"][0] * 1e10
TIME_US = physical_constants["atomic unit of time"][0] * 1e6

# Round model parameters
T0_ev, n0_ang, L_ang = 3.0, 1e-12, 5e8
M, s = 50000.0, 0.05
T0 = T0_ev / HARTREE_EV
n0 = n0_ang * BOHR_ANG**3
L = L_ang / BOHR_ANG
c0 = np.sqrt(T0 / M)

# Closed formulas
psi = 0.5 * np.log(M / (2 * np.pi)) - np.log(s)
nu0 = s * c0 / L
b = (psi + 0.5) * nu0 / 3
p = 3 / (psi + 0.5)

nodes, weights = np.polynomial.legendre.leggauss(60)


def wall_fluxes(T, barrier):
    """Particle and energy flux per unit density, by velocity quadrature."""
    width = 10 * np.sqrt(T)
    offset = 0.5 * width * (nodes + 1)
    w = 0.5 * width * weights
    vz = np.sqrt(2 * barrier * T) + offset
    vt = offset
    normal = w * vz * np.exp(-vz**2 / (2 * T)) / np.sqrt(2 * np.pi * T)
    transverse = w * vt / T * np.exp(-vt**2 / (2 * T))
    joint = normal[:, None] * transverse[None, :]
    energy = 0.5 * (vz[:, None]**2 + vt[None, :]**2)
    return joint.sum(), (joint * energy).sum()


def floating_barrier(T, ion_speed):
    """Barrier / T that makes electron and ion losses equal."""
    return brentq(lambda x: np.log(wall_fluxes(T, x)[0] / ion_speed),
                  0.0, 30.0, xtol=1e-12)


def evolve(barrier_rule, t_end):
    """Integrate particle number and energy; return n/n0 and T/T0."""
    def balance(tau, y):
        density, energy = y
        T = 2 * T0 * energy / (3 * density)
        flux, energy_flux = wall_fluxes(T, barrier_rule(T))
        scale = t_end / L
        return [-scale * density * flux,
                -scale * density * energy_flux / T0]
    sol = solve_ivp(balance, (0, 1), [1.0, 1.5], method="DOP853",
                    rtol=1e-9, atol=1e-12)
    assert sol.success
    density, energy = sol.y[:, -1]
    return density, 2 * energy / (3 * density)


# Flux, energy per lost electron, and temperature-independent barrier / T
for T in (T0, 0.1 * T0):
    flux, energy_flux = wall_fluxes(T, psi)
    assert np.isclose(flux, np.sqrt(T / (2*np.pi)) * np.exp(-psi), rtol=1e-9)
    assert np.isclose(energy_flux / flux, (2 + psi) * T, rtol=1e-9)
    assert np.isclose(floating_barrier(T, s*np.sqrt(T/M)), psi, rtol=1e-9)
removed_energy = wall_fluxes(T0, psi)
removed_energy = removed_energy[1] / removed_energy[0]

# Time evolution from the numerical balances against the closed laws
checks = []
for bt in (0.5, 1.0, 2.0):
    density, temperature = evolve(
        lambda T: floating_barrier(T, s * np.sqrt(T / M)), bt / b)
    assert np.isclose(temperature, (1 + bt)**-2, rtol=1e-6)
    assert np.isclose(density, (1 + bt)**-p, rtol=1e-6)
    checks.append((bt, temperature, density))

# Free effusion: zero barrier, charge balance not imposed
b_free = np.sqrt(T0 / (2 * np.pi)) / (6 * L)
free_density, free_temperature = evolve(lambda T: 0.0, 1 / b_free)
assert np.isclose(free_temperature, 2.0**-2, rtol=1e-6)
assert np.isclose(free_density, 2.0**-6, rtol=1e-6)

# Ion exit speed frozen at its initial value: the power law must fail
_, frozen_temperature = evolve(
    lambda T: floating_barrier(T, s * c0), 1 / b)
frozen_formula = np.exp(-(2*psi + 1) * (1 - np.exp(-nu0 / (3*b))))
assert np.isclose(frozen_temperature, frozen_formula, rtol=1e-6)
assert frozen_temperature < 0.9 * 0.25

# Free effusion without energy exchange, directions kept random
decay = np.sqrt(T0) / (4 * L * b_free)


def speed_moment(power):
    return quad(lambda x: x**power * np.exp(-x*x/2 - decay*x),
                0, 12, epsabs=1e-13, epsrel=1e-10)[0]


unmixed_temperature = speed_moment(4) / (3 * speed_moment(2))
unmixed_density = np.sqrt(2 / np.pi) * speed_moment(2)
assert unmixed_temperature < 0.9 * 0.25

# Energy exchange of an electron at the barrier speed with slow electrons
v_barrier = np.sqrt(2 * psi * T0)
debye = np.sqrt(T0 / (4 * np.pi * n0))
coulomb_log = np.log(debye * v_barrier**2)
exchange = 8 * np.pi * n0 * coulomb_log / v_barrier**3
# Dimensionless impulse of the transverse Coulomb force on a straight path
impulse = quad(lambda z: (1 + z*z)**-1.5, -np.inf, np.inf)[0]


def energy_per_log_distance(log_r):
    r = np.exp(log_r)
    transferred = 0.5 * (impulse / (r * v_barrier))**2
    return n0 * v_barrier * transferred * 2 * np.pi * r * r


power_loss = quad(energy_per_log_distance, np.log(v_barrier**-2),
                  np.log(debye), epsabs=0, epsrel=1e-10)[0]
assert np.isclose(power_loss / (v_barrier**2 / 2), exchange, rtol=1e-8)
assert exchange > 10 * b
assert debye < 0.01 * L

# Ion response: initial relative fall rate of sqrt(T), which is b,
# times sound travel time over L
response = b * L / c0
s_large = np.exp(-0.5)
psi_large = 0.5 * np.log(M / (2 * np.pi)) - np.log(s_large)
response_large = s_large * (psi_large + 0.5) / 3
assert response < 0.2 and response_large > 0.5

print(f"Initial temperature T0 = {T0_ev:.3f} eV")
print(f"Initial density n0 = {n0_ang:.3e} angstrom^-3")
print(f"Volume / wall area L = {L_ang:.3e} angstrom")
print(f"Ion mass M = {M:.0f} electron masses")
print(f"Ion-loss coefficient s = {s:.3f} (dimensionless)")
print(f"Barrier / temperature psi = {psi:.4f} (dimensionless)")
print(f"Initial barrier energy = {psi*T0_ev:.3f} eV")
print(f"Initial energy removed per electron = "
      f"{removed_energy*HARTREE_EV:.3f} eV")
print(f"Initial mean electron energy = {1.5*T0_ev:.3f} eV")
print(f"Initial loss frequency nu0 = {nu0/TIME_US:.5e} 1/us")
print(f"Cooling constant b = {b/TIME_US:.5e} 1/us")
print(f"Cooling constant b = {b:.5e} atomic units")
print(f"Cooling time 1/b = {TIME_US/b:.2f} us")
print(f"Temperature halving time = {(np.sqrt(2)-1)*TIME_US/b:.2f} us")
print(f"Density exponent p = {p:.4f} (dimensionless)")
for time_us in (0, 50, 100, 200):
    growth = 1 + b * time_us / TIME_US
    print(f"t = {time_us} us: T = {T0_ev/growth**2:.4f} eV, "
          f"n = {n0_ang/growth**p:.4e} angstrom^-3, "
          f"barrier = {psi*T0_ev/growth**2:.3f} eV")
for bt, temperature, density in checks:
    print(f"Numerical balance at bt = {bt:.1f}: T/T0 = "
          f"{temperature:.6f}, n/n0 = {density:.6f}")
print(f"Free effusion at its bt = 1: T/T0 = {free_temperature:.6f}, "
      f"n/n0 = {free_density:.6f}")
print(f"No energy exchange, same time: T_eff/T0 = "
      f"{unmixed_temperature:.4f}, n/n0 = {unmixed_density:.4f}")
print(f"Frozen ion speed at bt = 1: T/T0 = {frozen_temperature:.4f}")
print(f"Initial Debye length = {debye*BOHR_ANG:.4e} angstrom")
print(f"Coulomb logarithm = {coulomb_log:.2f} (dimensionless)")
print(f"Energy-exchange rate at barrier speed = {exchange/TIME_US:.3f} 1/us")
print(f"Energy-exchange rate / b = {exchange/b:.1f} (dimensionless)")
print(f"Ion-response ratio b L/c0 = {response:.4f} (dimensionless)")
print(f"Ion-response ratio at s = {s_large:.4f}: "
      f"{response_large:.4f} (dimensionless)")
print("tests ok")
```

Printed output:

```
Initial temperature T0 = 3.000 eV
Initial density n0 = 1.000e-12 angstrom^-3
Volume / wall area L = 5.000e+08 angstrom
Ion mass M = 50000 electron masses
Ion-loss coefficient s = 0.050 (dimensionless)
Barrier / temperature psi = 7.4867 (dimensionless)
Initial barrier energy = 22.460 eV
Initial energy removed per electron = 28.460 eV
Initial mean electron energy = 4.500 eV
Initial loss frequency nu0 = 3.24853e-03 1/us
Cooling constant b = 8.64832e-03 1/us
Cooling constant b = 2.09193e-13 atomic units
Cooling time 1/b = 115.63 us
Temperature halving time = 47.90 us
Density exponent p = 0.3756 (dimensionless)
t = 0 us: T = 3.0000 eV, n = 1.0000e-12 angstrom^-3, barrier = 22.460 eV
t = 50 us: T = 1.4621 eV, n = 8.7373e-13 angstrom^-3, barrier = 10.946 eV
t = 100 us: T = 0.8627 eV, n = 7.9130e-13 angstrom^-3, barrier = 6.458 eV
t = 200 us: T = 0.4026 eV, n = 6.8578e-13 angstrom^-3, barrier = 3.014 eV
Numerical balance at bt = 0.5: T/T0 = 0.444444, n/n0 = 0.858728
Numerical balance at bt = 1.0: T/T0 = 0.250000, n/n0 = 0.770771
Numerical balance at bt = 2.0: T/T0 = 0.111111, n/n0 = 0.661883
Free effusion at its bt = 1: T/T0 = 0.250000, n/n0 = 0.015625
No energy exchange, same time: T_eff/T0 = 0.1823, n/n0 = 0.0215
Frozen ion speed at bt = 1: T/T0 = 0.1526
Initial Debye length = 1.2876e+05 angstrom
Coulomb logarithm = 12.90 (dimensionless)
Energy-exchange rate at barrier speed = 0.937 1/us
Energy-exchange rate / b = 108.3 (dimensionless)
Ion-response ratio b L/c0 = 0.1331 (dimensionless)
Ion-response ratio at s = 0.6065: 1.1101 (dimensionless)
tests ok
```
